# How do $U^{ij}$, $B^{ij}$ and $\beta^{ij}$ fit together, and what is $U_{\rm eq}$ in a monoclinic cell?

**Question.** I am comparing refinements of monoclinic $\beta$-Ga₂O₃. One table lists $U^{ij}$, another $B^{ij}$, a third dimensionless $\beta^{ij}$, and each adds one "equivalent isotropic" number per atom. How do the three sets follow from the thermal motion, where do the factors $2\pi^2$ and $1/4$ come from, and why is $U_{\rm eq}$ not simply the mean of $U^{11}$, $U^{22}$ and $U^{33}$ when the cell is oblique?

---

## Answer

In short, with all sums running over $i,j=1,2,3$,

$$T=\exp\Big(-\sum_{ij}\beta^{ij}h_ih_j\Big),\qquad \beta^{ij}=2\pi^2a_i^*a_j^*U^{ij}=\tfrac14a_i^*a_j^*B^{ij},$$

$$U_{\rm eq}=\tfrac13\sum_{ij}U^{ij}a_i^*a_j^*\,(\mathbf a_i\cdot\mathbf a_j).$$

For a monoclinic cell with unique axis $b$ the last sum becomes

$$U_{\rm eq}=\tfrac13\left[U^{22}+\frac{U^{11}+U^{33}+2U^{13}\cos\beta}{\sin^2\beta}\right].$$

Here $\beta$ without indices is the cell angle between $\mathbf a$ and $\mathbf c$, while $\beta^{ij}$ with indices is a displacement parameter. The derivation follows.

### Premises and conventions

1. The direct basis is $\mathbf a_1,\mathbf a_2,\mathbf a_3=\mathbf a,\mathbf b,\mathbf c$, with lengths $a_i$. The reciprocal basis satisfies $\mathbf a_i^*\cdot\mathbf a_j=\delta_{ij}$, without a factor $2\pi$, and has lengths $a_i^*$.
2. A reflection has integer indices $h_1,h_2,h_3=h,k,l$ and the vector $\mathbf h=\sum_ih_i\mathbf a_i^*$. The phase of a scatterer at $\mathbf r$ is $2\pi\,\mathbf h\cdot\mathbf r$.
3. Scattering is kinematic, and each atom moves rigidly with its scattering density.
4. The displacement $\mathbf u$ of an atom from its mean position has a Gaussian distribution with zero mean. This means that every linear combination of its components is a Gaussian variable.

### Step 1: the thermal factor as an average

An atom with mean position $\mathbf r$ and scattering factor $f$ contributes $f\,e^{2\pi i\mathbf h\cdot(\mathbf r+\mathbf u)}$ to the structure factor. Bragg scattering comes from the averaged density, so this contribution has to be averaged over $\mathbf u$:

$$\big\langle f\,e^{2\pi i\mathbf h\cdot(\mathbf r+\mathbf u)}\big\rangle=f\,T(\mathbf h)\,e^{2\pi i\mathbf h\cdot\mathbf r},\qquad T(\mathbf h)=\big\langle e^{2\pi i\mathbf h\cdot\mathbf u}\big\rangle .$$

$T$ therefore multiplies an amplitude. If all atoms share the same $T$, the intensity carries $T^2$.

Put $y=\mathbf h\cdot\mathbf u$. By premise 4 it is Gaussian with zero mean and some variance $\sigma^2=\langle(\mathbf h\cdot\mathbf u)^2\rangle$. Then

$$T=\frac1{\sqrt{2\pi\sigma^2}}\int_{-\infty}^{\infty}e^{-y^2/2\sigma^2+2\pi iy}\,dy .$$

Completing the square gives

$$-\frac{y^2}{2\sigma^2}+2\pi iy=-\frac{(y-2\pi i\sigma^2)^2}{2\sigma^2}-2\pi^2\sigma^2 .$$

The integrand is analytic and decays at both ends of the strip between the real axis and the shifted line, so the contour may be moved. What remains is a normalised Gaussian integral, equal to 1. Hence

$$\boxed{T(\mathbf h)=\exp\big[-2\pi^2\langle(\mathbf h\cdot\mathbf u)^2\rangle\big]}$$

All three parameter sets are ways of writing this one exponent.

### Step 2: components that carry a length

Expand the displacement in the direct basis, with each basis vector scaled by the matching reciprocal length:

$$\mathbf u=\sum_i\xi^i\,a_i^*\,\mathbf a_i .$$

The product $a_i^*\mathbf a_i$ is dimensionless, so $\xi^i$ is a length. Taking the scalar product with $\mathbf a_j^*$ gives $\mathbf u\cdot\mathbf a_j^*=\xi^ja_j^*$, or

$$\xi^j=\mathbf u\cdot\frac{\mathbf a_j^*}{a_j^*} .$$

Thus $\xi^j$ is the projection of $\mathbf u$ on the direction of the *reciprocal* axis $\mathbf a_j^*$. Define

$$U^{ij}=\langle\xi^i\xi^j\rangle .$$

This is symmetric and has the unit of an area. In particular, $U^{11}$ is the mean-square displacement along $\mathbf a^*$. This direction is perpendicular to $\mathbf b$ and $\mathbf c$, so it differs from that of $\mathbf a$ unless $\mathbf a$ is perpendicular to both.

### Step 3: $\beta^{ij}$ and $B^{ij}$

From the definitions of $\mathbf h$ and $\xi^i$,

$$\mathbf h\cdot\mathbf u=\sum_ih_i\,\mathbf a_i^*\cdot\mathbf u=\sum_ih_ia_i^*\xi^i .$$

Squaring and averaging,

$$\langle(\mathbf h\cdot\mathbf u)^2\rangle=\sum_{ij}h_ih_j\,a_i^*a_j^*\,U^{ij} .$$

Insert this in the boxed result of Step 1:

$$T=\exp\Big(-2\pi^2\sum_{ij}h_ih_ja_i^*a_j^*U^{ij}\Big).$$

Collecting everything except the indices into one coefficient gives $\beta^{ij}=2\pi^2a_i^*a_j^*U^{ij}$, which is dimensionless.

The sum visits both $(i,j)$ and $(j,i)$. Written out, the exponent is therefore

$$-(\beta^{11}h^2+\beta^{22}k^2+\beta^{33}l^2+2\beta^{12}hk+2\beta^{13}hl+2\beta^{23}kl).$$

A table whose exponent carries cross terms without the 2 lists twice the $\beta^{ij}$ used here for $i\ne j$.

The $B$ convention comes from isotropic motion. Suppose the mean-square displacement along every direction is the same number $U$. Then $\langle(\mathbf h\cdot\mathbf u)^2\rangle=|\mathbf h|^2U$. For elastic scattering at wavelength $\lambda$ through the angle $2\theta$, $|\mathbf h|=2\sin\theta/\lambda$, so

$$T=\exp\Big(-8\pi^2U\,\frac{\sin^2\theta}{\lambda^2}\Big)=\exp\Big(-B\,\frac{\sin^2\theta}{\lambda^2}\Big),\qquad B=8\pi^2U .$$

The same factor is applied to every component, $B^{ij}=8\pi^2U^{ij}$. Since $2\pi^2/8\pi^2=1/4$,

$$\boxed{\beta^{ij}=2\pi^2a_i^*a_j^*U^{ij}=\tfrac14a_i^*a_j^*B^{ij}}$$

The $1/4$ is the square of the 2 in $|\mathbf h|=2\sin\theta/\lambda$, moved to the other side.

### Step 4: the equivalent isotropic parameter

One number has to replace a tensor, so a criterion is needed. Let $\mathbf n$ be a unit vector. The mean-square displacement along it is

$$\langle(\mathbf n\cdot\mathbf u)^2\rangle=\sum_{pq}n_pn_q\langle u_pu_q\rangle ,$$

where $p,q$ label Cartesian components. Define $U_{\rm eq}$ as the average of this quantity over all directions $\mathbf n$.

Under that average, $n_pn_q$ with $p\neq q$ vanishes, because reversing one Cartesian axis changes its sign. The three averages of $n_p^2$ are equal by symmetry and add up to 1, so each is $1/3$. Therefore

$$U_{\rm eq}=\tfrac13\sum_p\langle u_p^2\rangle=\tfrac13\langle\mathbf u\cdot\mathbf u\rangle .$$

This is one third of the trace of the Cartesian tensor, and it does not depend on the choice of Cartesian axes. With the expansion of Step 2,

$$\langle\mathbf u\cdot\mathbf u\rangle=\sum_{ij}\langle\xi^i\xi^j\rangle a_i^*a_j^*\,(\mathbf a_i\cdot\mathbf a_j),$$

and so

$$\boxed{U_{\rm eq}=\tfrac13\sum_{ij}U^{ij}a_i^*a_j^*\,(\mathbf a_i\cdot\mathbf a_j)}$$

Correspondingly $B_{\rm eq}=8\pi^2U_{\rm eq}$. Substituting $a_i^*a_j^*U^{ij}=\beta^{ij}/2\pi^2$ gives a form for tables of $\beta^{ij}$:

$$B_{\rm eq}=\tfrac43\sum_{ij}\beta^{ij}\,(\mathbf a_i\cdot\mathbf a_j).$$

What does "equivalent" mean for $T$? At fixed $|\mathbf h|$, the direction average of $\ln T$ is $-2\pi^2|\mathbf h|^2U_{\rm eq}$. The exponents agree on average. Because the exponential function is convex, Jensen's inequality then says that the direction average of $T$ itself is at least $\exp(-2\pi^2|\mathbf h|^2U_{\rm eq})$.

### Step 5: the monoclinic cell

With unique axis $b$, $\mathbf b$ is perpendicular to $\mathbf a$ and $\mathbf c$, and $\mathbf a\cdot\mathbf c=ac\cos\beta$.

The reciprocal lengths follow from the direct metric. Write $\mathbf a_i^*=\sum_jg_{ij}\mathbf a_j$. The scalar product with $\mathbf a_k^*$ shows that $g_{ik}=\mathbf a_i^*\cdot\mathbf a_k^*$. The scalar product with $\mathbf a_k$ shows that $\delta_{ik}=\sum_jg_{ij}\,\mathbf a_j\cdot\mathbf a_k$. The reciprocal metric is thus the inverse of the direct one. The $b$ part separates and gives $b^*=1/b$. For the $a,c$ part,

$$\begin{pmatrix}a^2&ac\cos\beta\\ac\cos\beta&c^2\end{pmatrix}^{-1}=\frac1{a^2c^2\sin^2\beta}\begin{pmatrix}c^2&-ac\cos\beta\\-ac\cos\beta&a^2\end{pmatrix}.$$

Reading off the entries,

$$a^*=\frac1{a\sin\beta},\qquad c^*=\frac1{c\sin\beta},\qquad \mathbf a^*\cdot\mathbf c^*=-a^*c^*\cos\beta .$$

Now evaluate the terms of $3U_{\rm eq}$:

- $(1,1)$: $U^{11}a^{*2}a^2=U^{11}/\sin^2\beta$.
- $(2,2)$: $U^{22}b^{*2}b^2=U^{22}$.
- $(3,3)$: $U^{33}c^{*2}c^2=U^{33}/\sin^2\beta$.
- $(1,3)$ and $(3,1)$ together: $2U^{13}a^*c^*ac\cos\beta=2U^{13}\cos\beta/\sin^2\beta$.
- $(1,2)$, $(2,3)$ and their transposes: zero, since $\mathbf a\cdot\mathbf b=\mathbf b\cdot\mathbf c=0$.

Their sum, divided by 3, is

$$\boxed{U_{\rm eq}=\tfrac13\left[U^{22}+\frac{U^{11}+U^{33}+2U^{13}\cos\beta}{\sin^2\beta}\right]}$$

The cell lengths have cancelled, and the angle remains. $U^{12}$ and $U^{23}$ drop out for every site, whether or not they vanish. On a mirror plane perpendicular to $b$ they do vanish: the distribution is unchanged by $\xi^2\to-\xi^2$, which reverses the sign of $\langle\xi^1\xi^2\rangle$ and $\langle\xi^2\xi^3\rangle$.

### Step 6: why the plain mean is wrong

Let $\bar U=\frac13(U^{11}+U^{22}+U^{33})$. Subtracting it from the boxed formula and using $1-\sin^2\beta=\cos^2\beta$,

$$U_{\rm eq}-\bar U=\frac{\cos\beta}{3\sin^2\beta}\Big[(U^{11}+U^{33})\cos\beta+2U^{13}\Big].$$

The difference vanishes when $\beta$ is a right angle, or when the square bracket is zero.

Isotropic motion is an instance of the second case. If every direction has mean-square displacement $U$, then $\langle u_pu_q\rangle=U\delta_{pq}$. The projections of Step 2 then give

$$U^{ij}=U\,\frac{\mathbf a_i^*\cdot\mathbf a_j^*}{a_i^*a_j^*} .$$

So $U^{11}=U^{22}=U^{33}=U$, but $U^{13}=-U\cos\beta$. The bracket becomes $2U\cos\beta-2U\cos\beta=0$, and $U_{\rm eq}=U$, as it must be. In an oblique cell, isotropic motion has a non-zero $U^{13}$, and setting $U^{13}=0$ describes an anisotropic atom.

### Numerical illustration: a model monoclinic oxide

Take a model crystal with a monoclinic cell, the cell type of $\beta$-Ga₂O₃. All its parameters are assumed, so the results belong to the model. The assumed cell has $a=$ 12 Å, $b=$ 3 Å, $c=$ 6 Å and $\beta=$ 104°. The atom sits on a mirror plane perpendicular to $b$, so $U^{12}=U^{23}=0$. The other $U^{ij}$ are assumed as in the second column, and the remaining columns follow from Step 3.

| $ij$ | $U^{ij}$ (Å²) | $B^{ij}$ (Å²) | $\beta^{ij}$ |
|---|---|---|---|
| 11 | 0.006 | 0.474 | 8.74 × 10⁻⁴ |
| 22 | 0.004 | 0.316 | 0.00877 |
| 33 | 0.005 | 0.395 | 0.00291 |
| 13 | −0.001 | −0.0790 | −2.91 × 10⁻⁴ |

The monoclinic formula gives $U_{\rm eq}=$ 0.00540 Å², and hence $B_{\rm eq}=$ 0.426 Å². The plain mean is $\bar U=$ 0.00500 Å², so $U_{\rm eq}$ is larger by 8.0 percent. The sign agrees with Step 6: $\cos\beta$ and $U^{13}$ are both negative here, so both terms of the difference are positive.

Now compare the reflections $8\,0\,4$ and $8\,0\,\bar4$. The full tensor enters through $\beta^{11}h^2+\beta^{33}l^2+2\beta^{13}hl$. The isotropic replacement uses $2\pi^2|\mathbf h|^2U_{\rm eq}$ with $|\mathbf h|^2=h^2a^{*2}+l^2c^{*2}-2hl\,a^*c^*\cos\beta$. The third column is the mean-square displacement along $\mathbf h$, namely $\langle(\mathbf h\cdot\mathbf u)^2\rangle/|\mathbf h|^2$.

| Reflection | $\lvert\mathbf h\rvert$ (Å⁻¹) | Along $\mathbf h$ (Å²) | $T$, full tensor | $T$, from $U_{\rm eq}$ |
|---|---|---|---|---|
| $8\,0\,4$ | 1.08 | 0.00362 | 0.920 | 0.883 |
| $8\,0\,\bar4$ | 0.846 | 0.00857 | 0.886 | 0.927 |

The two descriptions order the reflections oppositely. With $U_{\rm eq}$ alone, $8\,0\,4$ is damped more because its $|\mathbf h|$ is larger. With the full tensor, $8\,0\,\bar4$ is damped more because the model atom moves more along that direction. $U_{\rm eq}$ keeps the direction average of the motion. The full-tensor exponents of the two reflections differ in the sign of the term $2\beta^{13}hl$, so the sign of $U^{13}$ decides which of the two is damped more.